**Clausius-Mossotti polarizability per gram: low-k film against silica**

The program compares s = (3/4π)(k−1)/[(k+2)ρ], where k is the static relative permittivity, ρ the mass density and s a polarizability volume per gram. For the film (k = 2.8, 1.40 g/cm³) s is 17.9 percent larger than for silica (k = 4.0, 2.20 g/cm³), whereas (k−1)/ρ is 5.7 percent smaller. The program asserts that explicit lattice sums over a film of point dipoles return k = 2.8, 4.0 and, for silica diluted to the film's density, 2.40. It also asserts that the closed-void and dilution formulas agree with a numerical solution of the radial Laplace equation for a coated sphere. The orientational polarizability is tested against a Boltzmann average, and the sensitivity to k against finite differences. The output shows that closed spherical voids in unchanged silica give an apparent excess of 13.8 percent. In the model used, about 1 percent by mass of freely turning water would supply the whole excess.

## Verification by program

```python
# Result under test: the Clausius-Mossotti polarizability per gram,
#   s = (3/(4 pi)) (k-1)/((k+2) rho)   [polarizability volume, cm^3/g],
# is 18 percent larger for a film (k=2.8, rho=1.40 g/cm^3) than for
# silica (k=4.0, rho=2.20 g/cm^3).
# k: static relative permittivity; rho: mass density; x = (k-1)/(k+2).
# The local field is tested with explicit sums over a film of point dipoles.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

K_FILM, RHO_FILM = 2.8, 1.40
K_SILICA, RHO_SILICA = 4.0, 2.20


def cm_factor(k):
    return (k - 1) / (k + 2)


def specific_polarizability(k, rho):
    return 3 * cm_factor(k) / (4 * np.pi * rho)


def permittivity_from_factor(x):
    return (1 + 2 * x) / (1 - x)


def layer_sums(radius, stretch):
    """Normal field at a site from square layers of unit normal dipoles.

    In-plane spacing is 1, layer spacing is 'stretch'. Sites within
    'radius' are summed one by one, the rest as a continuous sheet."""
    n = np.arange(-radius, radius + 1)
    rho2 = (n[:, None]**2 + n[None, :]**2).ravel().astype(float)
    rho2 = rho2[rho2 <= radius**2]
    sums = []
    for layer in range(4):
        h2 = (layer * stretch)**2
        d2 = rho2[rho2 > 0] if layer == 0 else rho2
        near = np.sum((2 * h2 - d2) / (d2 + h2)**2.5)
        far = -2 * np.pi * radius**2 / (radius**2 + h2)**1.5
        sums.append(near + far)
    return np.array(sums)


def dipole_film_permittivity(s, rho, radius=300, stretch=1.0, layers=31):
    """k in the middle of a film of dipoles between capacitor plates."""
    cell_volume = stretch                  # in-plane spacing is 1
    alpha = s * rho * cell_volume          # polarizability volume per site
    sums = layer_sums(radius, stretch)
    coupling = np.zeros((layers, layers))
    for i in range(layers):
        for j in range(layers):
            if abs(i - j) < len(sums):
                coupling[i, j] = sums[abs(i - j)]
    applied = np.ones(layers)
    dipoles = np.linalg.solve(np.eye(layers) / alpha - coupling, applied)
    inner_field = 1 - 4 * np.pi * dipoles[layers // 2] / cell_volume
    return 1 / inner_field


def coated_sphere_permittivity(k_core, k_shell, core_fraction):
    """Radial Laplace equation for y = k r f'/f, potential f(r) cos(theta)."""
    def slope(r, y):
        return (2 * k_shell - y - y**2 / k_shell) / r
    sol = solve_ivp(slope, (core_fraction**(1 / 3), 1.0), [k_core],
                    rtol=1e-10, atol=1e-12)
    return sol.y[0, -1]


# Main comparison
s_film = specific_polarizability(K_FILM, RHO_FILM)
s_silica = specific_polarizability(K_SILICA, RHO_SILICA)
ratio = s_film / s_silica
assert abs(100 * (ratio - 1) - 18) < 0.5
naive_film = (K_FILM - 1) / RHO_FILM
naive_silica = (K_SILICA - 1) / RHO_SILICA
assert naive_film < naive_silica and s_film > s_silica

# Silica with unchanged polarizability per gram, diluted to film density
x_diluted = cm_factor(K_SILICA) * RHO_FILM / RHO_SILICA
k_diluted = permittivity_from_factor(x_diluted)

# Explicit dipole films must return the permittivities
k_film_sum = dipole_film_permittivity(s_film, RHO_FILM)
k_silica_sum = dipole_film_permittivity(s_silica, RHO_SILICA)
k_diluted_sum = dipole_film_permittivity(s_silica, RHO_FILM)
assert abs(k_film_sum - K_FILM) < 5e-4
assert abs(k_silica_sum - K_SILICA) < 5e-4
assert abs(k_diluted_sum - k_diluted) < 5e-4
shift = k_film_sum - dipole_film_permittivity(s_film, RHO_FILM, radius=150)
assert abs(shift) < 1e-3
k_stretched = dipole_film_permittivity(s_film, RHO_FILM, stretch=1.05)

# Sensitivity to the inputs
sensitivity = 3 / ((K_FILM - 1) * (K_FILM + 2))
step = 1e-4
numeric = (np.log(cm_factor(K_FILM + step))
           - np.log(cm_factor(K_FILM - step))) / (2 * step)
assert abs(sensitivity - numeric) < 1e-6
DK, DRHO = 0.1, 0.05
corners = [specific_polarizability(K_FILM + a * DK, RHO_FILM + b * DRHO)
           / s_silica for a in (-1, 1) for b in (-1, 1)]

# Closed spherical voids in unchanged silica
porosity = 1 - RHO_FILM / RHO_SILICA
beta = (1 - K_SILICA) / (1 + 2 * K_SILICA)
k_voids = (K_SILICA * (1 + 2 * porosity * beta) / (1 - porosity * beta))
assert abs(k_voids - coated_sphere_permittivity(
    1.0, K_SILICA, porosity)) < 1e-6
# Silica grains surrounded by void must follow the dilution law instead
assert abs(k_diluted - coated_sphere_permittivity(
    K_SILICA, 1.0, 1 - porosity)) < 1e-6
ratio_voids = specific_polarizability(k_voids, RHO_FILM) / s_silica

# Freely turning water molecules (rough molecular inputs)
TEMPERATURE, DIPOLE_DEBYE, ELECTRONIC_A3, MOLAR_MASS = 300.0, 1.9, 1.5, 18.0
dipole = DIPOLE_DEBYE * 1e-21 / const.c
thermal = const.k * TEMPERATURE
orient_si = dipole**2 / (3 * thermal)
test_field = 1e7                           # V/m, equal to 0.1 MV/cm
u = dipole * test_field / thermal
top = quad(lambda c: c * np.exp(u * c), -1, 1, epsabs=1e-13)[0]
bottom = quad(lambda c: np.exp(u * c), -1, 1, epsabs=1e-13)[0]
assert abs(dipole * top / bottom / test_field / orient_si - 1) < 1e-4
orient_a3 = orient_si / (4 * np.pi * const.epsilon_0) * 1e30
s_water = (orient_a3 + ELECTRONIC_A3) * 1e-24 * const.N_A / MOLAR_MASS
water_fraction = (s_film - s_silica) / (s_water - s_silica)
assert 0 < water_fraction < 1

to_si = 4 * np.pi * const.epsilon_0 * 1e-3  # cm^3/g to C m^2/(V kg)
print(f"film: k = {K_FILM:.1f}, density = {RHO_FILM:.2f} g/cm^3")
print(f"silica: k = {K_SILICA:.1f}, density = {RHO_SILICA:.2f} g/cm^3")
print(f"film (k-1)/(k+2) = {cm_factor(K_FILM):.4f}")
print(f"silica (k-1)/(k+2) = {cm_factor(K_SILICA):.4f}")
print(f"film (k-1)/(k+2)/density = {cm_factor(K_FILM)/RHO_FILM:.4f} cm^3/g")
print(f"silica (k-1)/(k+2)/density = "
      f"{cm_factor(K_SILICA)/RHO_SILICA:.4f} cm^3/g")
print(f"film polarizability per gram = {s_film:.5f} cm^3/g")
print(f"silica polarizability per gram = {s_silica:.5f} cm^3/g")
print(f"film, SI = {s_film*to_si:.3e} C m^2/(V kg)")
print(f"silica, SI = {s_silica*to_si:.3e} C m^2/(V kg)")
print(f"ratio film/silica = {ratio:.4f}")
print(f"excess of film = {100*(ratio-1):.1f} percent")
print(f"naive (k-1)/density, film = {naive_film:.4f} cm^3/g")
print(f"naive (k-1)/density, silica = {naive_silica:.4f} cm^3/g")
print(f"naive excess of film = {100*(naive_film/naive_silica-1):.1f} percent")
print(f"diluted silica (k-1)/(k+2) = {x_diluted:.4f}")
print(f"diluted silica k = {k_diluted:.3f}")
print(f"dipole-sum k, film = {k_film_sum:.4f}")
print(f"dipole-sum k, silica = {k_silica_sum:.4f}")
print(f"dipole-sum k, diluted silica = {k_diluted_sum:.4f}")
print(f"shift of film k, sum radius 150 to 300 spacings = {shift:.1e}")
print(f"film k with layer spacing stretched 5 percent = {k_stretched:.3f}")
print(f"d ln[(k-1)/(k+2)]/dk at film k = {sensitivity:.4f}")
print(f"assumed errors: k {DK:.2f}, density {DRHO:.2f} g/cm^3")
print(f"lowest excess within errors = {100*(min(corners)-1):.1f} percent")
print(f"highest excess within errors = {100*(max(corners)-1):.1f} percent")
print(f"porosity of silica at film density = {porosity:.4f}")
print(f"void factor beta = {beta:.4f}")
print(f"k of silica with closed spherical voids = {k_voids:.3f}")
print(f"its apparent excess per gram = {100*(ratio_voids-1):.1f} percent")
print(f"temperature for water estimate = {TEMPERATURE:.0f} K")
print(f"water dipole (rough) = {DIPOLE_DEBYE:.1f} D")
print(f"water electronic polarizability (rough) = {ELECTRONIC_A3:.1f} A^3")
print(f"water orientational polarizability = {orient_a3:.1f} A^3")
print(f"free water polarizability per gram = {s_water:.2f} cm^3/g")
print(f"water mass fraction giving whole excess = "
      f"{100*water_fraction:.2f} percent")
print("all good")
```

Running it gives:

```
film: k = 2.8, density = 1.40 g/cm^3
silica: k = 4.0, density = 2.20 g/cm^3
film (k-1)/(k+2) = 0.3750
silica (k-1)/(k+2) = 0.5000
film (k-1)/(k+2)/density = 0.2679 cm^3/g
silica (k-1)/(k+2)/density = 0.2273 cm^3/g
film polarizability per gram = 0.06395 cm^3/g
silica polarizability per gram = 0.05426 cm^3/g
film, SI = 7.115e-15 C m^2/(V kg)
silica, SI = 6.037e-15 C m^2/(V kg)
ratio film/silica = 1.1786
excess of film = 17.9 percent
naive (k-1)/density, film = 1.2857 cm^3/g
naive (k-1)/density, silica = 1.3636 cm^3/g
naive excess of film = -5.7 percent
diluted silica (k-1)/(k+2) = 0.3182
diluted silica k = 2.400
dipole-sum k, film = 2.8000
dipole-sum k, silica = 4.0000
dipole-sum k, diluted silica = 2.4000
shift of film k, sum radius 150 to 300 spacings = 4.8e-07
film k with layer spacing stretched 5 percent = 2.655
d ln[(k-1)/(k+2)]/dk at film k = 0.3472
assumed errors: k 0.10, density 0.05 g/cm^3
lowest excess within errors = 9.8 percent
highest excess within errors = 26.4 percent
porosity of silica at film density = 0.3636
void factor beta = -0.3333
k of silica with closed spherical voids = 2.703
its apparent excess per gram = 13.8 percent
temperature for water estimate = 300 K
water dipole (rough) = 1.9 D
water electronic polarizability (rough) = 1.5 A^3
water orientational polarizability = 29.1 A^3
free water polarizability per gram = 1.02 cm^3/g
water mass fraction giving whole excess = 1.00 percent
all good
```
